\section*{Comment on extracting a bulk gap from total energies of dots}

\section{The argument under review}

The manuscript proposes a way round the semilocal band gap problem. Its reasoning has three steps. (i) The Kohn--Sham gap is a difference of eigenvalues and need not equal the true gap. (ii) The ionisation energy and electron affinity of a finite dot,
\begin{equation}
I=E(N-1)-E(N),\qquad A=E(N)-E(N+1),
\end{equation}
are differences of total energies, so they escape that objection. (iii) Hence $I-A$, computed with a semilocal functional for larger and larger dots, should approach the true bulk gap. In support, the manuscript shows a silicon-like dot a few nanometres in radius whose semilocal $I-A$ agrees with the true bulk gap.

Steps (i) and (ii) are sound as definitions. The question is whether (iii) follows: what is the limit of
\begin{equation}
I-A=E(N+1)+E(N-1)-2E(N)
\label{gap}
\end{equation}
when the energies come from a semilocal functional?

I assume fixed nuclei, a neutral closed-shell dot of radius $R$ without surface states in the gap, and an added electron or hole that spreads over the dot. Hartree atomic units are used until the silicon-like example.

\section{Two bounds on the energy difference}

Let $n_0$ be the neutral density, $v$ the external potential, and $F[n]$ the sum of Hartree and exchange-correlation (xc) energies. The neutral Kohn--Sham potential is $v_s=v+v_F$, with $v_F=\delta F/\delta n$ at $n_0$. Its highest occupied and lowest empty levels are $\varepsilon_H$ and $\varepsilon_L$. Define the part of $F$ beyond first order,
\begin{equation}
W[\delta]=F[n_0+\delta]-F[n_0]-\int v_F\,\delta\,d^3r .
\end{equation}

For an upper bound, place the extra electron in the neutral dot's orbital $\phi_L$ and let nothing relax. The kinetic energy rises by $\varepsilon_L-\int v_s|\phi_L|^2$. Since this is a trial state,
\begin{align}
E(N+1)-E(N)&\le \varepsilon_L-\int v_s|\phi_L|^2+\int v|\phi_L|^2
+F[n_0+|\phi_L|^2]-F[n_0]\nonumber\\
&=\varepsilon_L+W[|\phi_L|^2],
\end{align}
because $v-v_s=-v_F$. Removing an electron from $\phi_H$ gives likewise $E(N-1)-E(N)\le-\varepsilon_H+W[-|\phi_H|^2]$.

For a lower bound, let $n_0+\delta_+$ be the relaxed density with $N+1$ electrons. Non-interacting electrons in $v_s$ cannot have less energy than their ground state:
\begin{equation}
T_s[n_0+\delta_+]+\int v_s(n_0+\delta_+)\ \ge\ T_s[n_0]+\int v_sn_0+\varepsilon_L .
\end{equation}
Thus $T_s$ rises by at least $\varepsilon_L-\int v_s\delta_+$. Adding the changes of $\int vn$ and $F$ gives $E(N+1)-E(N)\ge\varepsilon_L+W[\delta_+]$. The same steps for the hole, with density change $\delta_-$, and addition of the two results give
\begin{equation}
W[\delta_+]+W[\delta_-]\ \le\ (I-A)-(\varepsilon_L-\varepsilon_H)\ \le\
W[|\phi_L|^2]+W[-|\phi_H|^2].
\label{bounds}
\end{equation}

\section{What survives in a large dot}

\paragraph{Hartree part.} A unit charge spread over a sphere has self-energy proportional to $1/R$. For the lowest hard-wall envelope, with $x=r/R$, the charge inside $x$ is
\begin{equation}
q(x)=\int_0^x2\sin^2(\pi y)\,dy=x-\frac{\sin2\pi x}{2\pi}.
\end{equation}
The field is $q/r^2$ inside and $1/r^2$ outside. Integrating the field energy density, $(\text{field})^2/8\pi$, over all space gives
\begin{equation}
\frac{1}{2R}\left(S+1\right),\qquad S=\int_0^1\frac{q^2}{x^2}\,dx=0.786 .
\label{self}
\end{equation}

\paragraph{Exchange-correlation part.} Where $n_0$ is not small, a local functional contributes $\tfrac12\int f_{xc}\delta^2$ to leading order, $f_{xc}$ being the derivative of the xc potential with respect to density. The carrier has $\delta\sim R^{-3}$ over a volume $R^3$, which gives $R^{-3}$. After relaxation the carrier's field, of order $R^{-2}$, also polarises every cell. This adds $\delta\sim R^{-2}$ over the volume, hence a term of order $R^{-1}$; the surface layer adds $R^{-2}$. In the outer tail $n_0\to0$ and the expansion fails. There the remainder of local exchange, proportional to $n^{4/3}$, is still bounded by a constant times $\int|\delta|^{4/3}$, because $n^{1/3}$ is concave. That is at most of order $R^{-1}$ for the carrier and $R^{-2/3}$ for the surface charge. All these terms vanish as $R$ grows. A semilocal functional that uses density gradients adds terms quadratic in $\delta$ and $\nabla\delta$. Where $n_0$ is not small these carry the same powers of $R$, since $\delta$ varies on an atomic scale or more slowly. In the tail I assume, without deriving a bound, that its remainder vanishes too.

\paragraph{Eigenvalue part.} With parabolic band edges and a bulk-like interior potential, confinement shifts $\varepsilon_L-\varepsilon_H$ from its bulk value by a term of order $R^{-2}$.

Both sides of (\ref{bounds}) therefore tend to zero, and
\begin{equation}
\lim_{R\to\infty}(I-A)_{\rm semilocal}=E_{\rm KS}^{\rm bulk}.
\end{equation}
Step (iii) fails. The total energies bring back the eigenvalue gap they were meant to avoid.

A cubic lattice dot shows the approach. It has two bands, a bulk Kohn--Sham gap of 1 eV, Coulomb repulsion (1 eV at one lattice spacing) and local exchange. Separate self-consistent solutions for $N$ and $N\pm1$ give, in eV:

\begin{center}
\begin{tabular}{ccccc}
length & $\varepsilon_L-\varepsilon_H$ & lower bound & $I-A$ & upper bound\\
4 & 3.486 & 4.066 & 4.074 & 4.082\\
8 & 1.761 & 2.083 & 2.090 & 2.097\\
12 & 1.360 & 1.580 & 1.586 & 1.593
\end{tabular}
\end{center}

The excess of $I-A$ over the dot's own eigenvalue gap falls as the power $-1.01$ of size between lengths 8 and 12, where size means length plus one, the distance between the zeros of the envelope. A straight line in inverse size through lengths 10 and 12 extrapolates it to $-0.004$ eV. The xc part is $-0.0003$ eV at length 12 and falls roughly as the inverse cube. Each cell of this model has a single density value, so the rearrangement of charge within a cell, which gives the $R^{-1}$ polarisation term, is absent. The model also barely screens: its bulk permittivity is about 1.005, against 12 for silicon, so the induced surface charge is very small. It illustrates the Hartree and carrier terms but does not test the polarisation and surface terms.

\section{Where the missing energy sits}

The bounds (\ref{bounds}) used no approximation to $F$, so they hold for the exact functional too. What changes is $W$. The exact xc potential can jump by a constant $\Delta_{xc}$ throughout the dot when an electron is added. Since $\int\delta_+=1$, such a jump contributes $\Delta_{xc}$ however thinly $\delta_+$ is spread. A smooth function of the local density has no such jump. The fault thus lies in the functional and not in the use of (\ref{gap}).

A half-filled Hubbard chain of dimers makes this concrete. Let the hopping be $t=1$ within a dimer and $t'=0.3$ between dimers, with on-site repulsion $U=4$. Exchanging electrons and holes, with alternating signs on the two sublattices, maps the half-filled problem onto itself, so the exact density is one electron per site. Non-interacting electrons in a uniform potential have the same density. The exact Kohn--Sham potential is therefore uniform, and the Kohn--Sham gap is
\begin{equation}
\min_k 2|t+t'e^{ik}|=2(t-t')=1.4 .
\end{equation}
The smooth local functional $Un^2/4$ per site also gives a uniform potential at $n=1$. It has the right density and the right Kohn--Sham gap, so any error in its $I-A$ comes from its response to adding charge.

Take one dimer first. Its two-electron ground state mixes the singlet with one electron per site and the even combination of doubly occupied sites. Its energy $E(2)$ is the lower eigenvalue of
\begin{equation}
\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad
E(2)=\tfrac12\left(U-\sqrt{U^2+16t^2}\right),
\end{equation}
while $E(1)=-t$ and $E(3)=U-t$. Hence
\begin{equation}
(I-A)_{\rm exact}=\sqrt{U^2+16t^2}-2t=3.66 .
\end{equation}
Now take $M$ dimers in the limit $t'\to0$. The exact value stays at 3.66, since the added electron costs the same on any dimer. In the smooth functional the electron lowers its energy by spreading. A dimer holding $2+x$ electrons has interaction energy
\begin{equation}
2\,\frac U4\left(1+\frac x2\right)^2=\frac U2+\frac{Ux}{2}+\frac{Ux^2}{8}.
\end{equation}
With $x=\pm1/M$ the linear terms cancel between electron and hole. The quadratic terms give $2M\,U/(8M^2)$, so
\begin{equation}
(I-A)_{\rm smooth}=2t+\frac{U}{4M}.
\end{equation}
This is 3.00 for $M=1$, a tolerable value, and it falls to the Kohn--Sham gap $2t$ as $M$ grows. Success for a small molecule is no evidence for the large system.

With $t'=0.3$ the smooth functional gives 3.00, 1.72 and 1.43 for 1, 5 and 40 dimers. Exact diagonalisation gives 3.66 and 3.15 for 1 and 5 dimers, and extrapolates to about 3.07 for a long chain. The smooth functional misses about 1.7 of that. These values are for the spin-unpolarised functional. At $U=4t$ the spin-density form $Un_\uparrow n_\downarrow$ behaves differently. It breaks the spin symmetry, lowers the energy by about 0.5 per dimer and traps the added carrier on a single dimer, and for 20 dimers it gives $I-A\approx2.9$. That is a case of a localised carrier, which the derivation above excludes.

\section{The agreement at a few nanometres}

The manuscript's numerical support remains to be explained. Consider a sphere in vacuum with rough silicon-like inputs: semilocal gap 0.5 eV, true gap 1.1 eV, permittivity $\epsilon=12$, mean electron mass 0.258 and hole mass 0.3. The permittivity and masses are held the same for both gaps.

In a dielectric sphere the inner field energy in (\ref{self}) is divided by $\epsilon$, while the outer part is unchanged. Electron and hole together give
\begin{equation}
(I-A)_{\rm semilocal}\simeq E_{\rm KS}+\frac{\hbar^2\pi^2}{2R^2}\left(\frac1{m_e}+\frac1{m_h}\right)
+\frac{e^2}{R}\left(1+\frac S\epsilon\right).
\end{equation}
With $R$ in nm the last two terms are $2.709/R^2$ and $1.440\times1.0655/R=1.534/R$ eV.

A true carrier does not repel itself, but it does polarise the sphere. Put a unit charge at $s$ (with $R=1$). For multipole $l$ the potential beyond $s$ is $s^l/(\epsilon r^{l+1})+A_lr^l$ inside and $B_l/r^{l+1}$ outside. Continuity of the potential and of the normal displacement at $r=1$ requires
\begin{equation}
\frac{s^l}{\epsilon}+A_l=B_l,\qquad
-(l+1)s^l+\epsilon lA_l=-(l+1)B_l .
\end{equation}
Eliminating $B_l$,
\begin{equation}
A_l=\frac{(\epsilon-1)(l+1)}{\epsilon(\epsilon l+l+1)}\,s^l .
\end{equation}
The carrier's energy is $\tfrac12\sum_lA_ls^l$. Averaged over the envelope and summed over the two carriers, this is $0.979\,e^2/R$. The true dot then lies above the semilocal one by
\begin{equation}
0.6\ \text{eV}-(1.066-0.979)\frac{e^2}{R}\simeq0.6\ \text{eV}-\frac{0.125\ \text{eV\,nm}}{R}.
\end{equation}

\begin{center}
\begin{tabular}{ccc}
$R$ (nm) & semilocal $I-A$ (eV) & true $I-A$ (eV)\\
2 & 1.94 & 2.48\\
4 & 1.05 & 1.62\\
16 & 0.61 & 1.20\\
64 & 0.52 & 1.12
\end{tabular}
\end{center}

The semilocal dot equals the \emph{bulk} true gap when the finite-size terms happen to supply the missing 0.6 eV. At $R=3.76$ nm they are $0.19+0.41=0.60$ eV. The true dot of that radius has $I-A=1.67$ eV, so the semilocal value is wrong there by nearly 0.6 eV. The agreement compares a dot with a bulk crystal, and it is lost on either side of this radius. The radius is only as firm as the rough inputs. A hole mass of 0.16 or 0.49 moves it to 4.1 or 3.6 nm, a true gap of 1.17 eV to 3.5 nm, and a semilocal gap of 0.6 eV to 4.3 nm.

A surrounding oxide would break the vacuum assumption. If oxide of permittivity 4 fills all the space outside, the semilocal value at 3.76 nm drops by 0.29 eV, and the radius of agreement moves to about 2.5 nm. A shell of oxide only 1 nm thick, with vacuum beyond, has a smaller effect: a drop of 0.06 eV and a radius of about 3.5 nm. That the radius depends on the surroundings confirms that it is no property of the bulk gap. At 3.76 nm in vacuum the other estimated corrections are smaller: $-20$ meV for leakage into a 3 eV barrier if the carrier keeps its effective mass there (about $-38$ meV with the free-electron mass outside), $-2$ meV for the anisotropic electron mass, and below 1 meV in size each for envelope relaxation and the local-exchange self-term. Silicon's barriers to vacuum are higher than 3 eV, about 4 eV for electrons and 5 eV for holes, which makes the leakage correction somewhat smaller. Thermal energy at 300 K is 26 meV, comparable with the whole finite-size shift at 64 nm. The sphere remains an effective-mass and classical-dielectric estimate, least secure for the smallest dots.

\section{Conditions and recommendation}

The limit derived here can fail if the carrier localises, for then $W$ need not vanish. It also changes if the frontier levels are surface states that extend over the whole surface, for then their gap replaces the bulk one. Functionals that depend on the orbitals, through a nonlocal exchange operator or through the kinetic-energy density, are not smooth functions of the local density and its gradients, and the argument does not cover them.

The claim that semilocal total energies recover the bulk gap should be withdrawn. The dot calculations can stand as a study of confinement and charging, provided that each dot is compared with a true $I-A$ at the same radius and in the same surroundings. The numerical output below gives the remaining sizes and inputs.

\section*{Computed values}
\begin{verbatim}
CHAIN (units of hopping inside a dimer)
hopping between dimers 0.3, repulsion 4.0
bulk KS gap 1.4000; largest |exact density-1| 1e-15
dimers  1: I-A smooth 3.0000, exact 3.6569
dimers  2: I-A smooth 2.2269, exact 3.3639
dimers  3: I-A smooth 1.9456, exact 3.2409
dimers  4: I-A smooth 1.8025, exact 3.1806
dimers  5: I-A smooth 1.7166, exact 3.1471
dimers 10: I-A smooth 1.5479, exact not computed
dimers 20: I-A smooth 1.4684, exact not computed
dimers 40: I-A smooth 1.4317, exact not computed
exact I-A extrapolated to long chain 3.07
CUBE (eV; length in lattice spacings)
bulk KS gap 1.0, band hopping 1.0, band mixing 0.5
repulsion at one spacing 1.0, on site 2.4
length  4: dot KS gap 3.4855, bounds 4.0659 4.0815, I-A 4.0735
length  6: dot KS gap 2.2676, bounds 2.6829 2.6974, I-A 2.6899
length  8: dot KS gap 1.7613, bounds 2.0832 2.0971, I-A 2.0899
length 10: dot KS gap 1.5058, bounds 1.7678 1.7813, I-A 1.7743
length 12: dot KS gap 1.3599, bounds 1.5802 1.5934, I-A 1.5864
(I-A minus dot KS gap): power of size -1.012, limit -0.0041 eV
xc part at length 12 -0.00026 eV, power of size -3.13
SPHERE (rough silicon-like, in vacuum)
gaps: semilocal KS 0.5 eV, true 1.1 eV; permittivity 12.0
masses: long 0.92, trans 0.19, mean electron 0.258, hole 0.3
S 0.7861; 1/R factor: semilocal 1.0655, true 0.9789
e^2 1.4400 eV nm; confinement times R^2 2.709 eV nm^2
R  2 nm: confinement 0.6773, I-A semilocal 1.944, true 2.482 eV
R  4 nm: confinement 0.1693, I-A semilocal 1.053, true 1.622 eV
R  8 nm: confinement 0.0423, I-A semilocal 0.734, true 1.319 eV
R 16 nm: confinement 0.0106, I-A semilocal 0.606, true 1.199 eV
R 32 nm: confinement 0.0026, I-A semilocal 0.551, true 1.147 eV
R 64 nm: confinement 0.0007, I-A semilocal 0.525, true 1.123 eV
semilocal dot equals bulk true gap at R 3.76 nm
  there: true dot I-A 1.667 eV
  same radius with oxide (permittivity 4.0) 2.54 nm
Neglected effects at that vacuum radius:
  envelope relaxation -0.72 meV (at 64 nm -0.39 meV)
  anisotropic electron mass -2.1 meV
  leakage, 3.0 eV barrier -20.2 meV
  oxide surround -287 meV
  local-exchange self-term -0.173 meV
  thermal energy at 300 K 25.9 meV
  field inside surface 0.085 MV/cm, outside 1.02 MV/cm
\end{verbatim}
